# Oxygen supersaturation in a cooling silicon crystal: a program that tests the result

```python
"""Result under test: silicon with C interstitial oxygen atoms per cm3 is
supersaturated below Ts = E / (k ln(C0/C)) when the oxygen solubility is
C*(T) = C0 exp(-E/kT).
C0: solubility prefactor, E: heat of solution, k: Boltzmann constant.
Independent road: free energy of oxygen shared between lattice sites and
strain-free oxide, minimized and differentiated numerically.
Energies are in eV, lengths in nm, concentrations in cm^-3, T in K.
"""
import numpy as np
from scipy.constants import Boltzmann, Avogadro, e, zero_Celsius
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

k = Boltzmann / e
C0, E, C = 9e22, 1.52, 8e17

# Rough typical material values
lattice_nm = 0.543
melting_C = 1414.0
oxide_density = 2.2          # g/cm3
oxide_molar_mass = 60.08     # g/mol
surface_J_m2 = 0.4
shear_GPa = 66.0             # silicon
bulk_GPa = 37.0              # oxide
D0, ED = 0.13, 2.53          # oxygen diffusion: cm2/s, eV
# Illustrative choices
radius_nm = 5.0
interstitial_ratio = 10.0
hour_s = 3600.0

v_si = lattice_nm**3 / 8
sites = 2 / v_si * 1e21      # bond sites per cm3
v_oxide = oxide_molar_mass / (oxide_density * Avogadro) * 1e21
v_oxygen = v_oxide / 2


def solubility(T):
    return C0 * np.exp(-E / (k * T))


def onset_formula(conc=C, heat=E):
    return heat / (k * np.log(C0 / conc))


def free_energy(u, T, conc=C, heat=E):
    """Free energy per oxygen atom present; u is the dissolved fraction."""
    full = conc / sites
    x = u * full
    mixing = (x * np.log(x) + (1 - x) * np.log1p(-x)) / full
    return u * (heat - k * T * np.log(C0 / sites)) + k * T * mixing


def driving_numeric(T, conc=C, heat=E):
    """Free energy released per atom leaving the full solution."""
    h = 1e-4
    return (free_energy(1 + h, T, conc, heat)
            - free_energy(1 - h, T, conc, heat)) / (2 * h)


def onset_numeric(conc=C, heat=E, cost=lambda T: 0.0):
    return brentq(lambda T: driving_numeric(T, conc, heat) - cost(T),
                  500, 1900, xtol=1e-10)


Ts = onset_formula()
Ts_lattice = onset_numeric()
assert abs(Ts_lattice - Ts) < 0.01
assert abs(Ts - zero_Celsius - 1240) < 5

# Equilibrium dissolved fraction from minimization, both sides of the onset
T_melt = melting_C + zero_Celsius
for T in list(np.linspace(1000, T_melt, 15)) + [Ts - 1, Ts + 1]:
    best = minimize_scalar(free_energy, bounds=(1e-9, 1), args=(T,),
                           method="bounded", options={"xatol": 1e-10}).x
    if T < Ts:
        # The dilute limit drops a relative term of order C/sites
        assert abs(best / (solubility(T) / C) - 1) < 2e-5
    else:
        assert best > 1 - 1e-5

# Linear driving force
for T in (900.0, 1273.0, 1600.0):
    assert abs(driving_numeric(T) - E * (1 - T / Ts)) < 5e-6

# Sensitivities from differences of the numerical onset
s = 1e-3
slope_C = (onset_numeric(C * np.exp(s)) - onset_numeric(C * np.exp(-s))) / (2*s)
slope_E = (onset_numeric(heat=E + s) - onset_numeric(heat=E - s)) / (2 * s)
assert abs(slope_C / (k * Ts**2 / E) - 1) < 1e-4
assert abs(slope_E / (Ts / E) - 1) < 1e-4

# Surface energy: onset for a finite sphere and critical radius
sigma = surface_J_m2 * 1e-18 / e


def area(number):
    r = (3 * number * v_oxygen / (4 * np.pi))**(1 / 3)
    return 4 * np.pi * r**2


number = 4 * np.pi * radius_nm**3 / (3 * v_oxygen)
surface_numeric = sigma * (area(number + 1) - area(number - 1)) / 2
surface_cost = 2 * sigma * v_oxygen / radius_nm
assert abs(surface_numeric / surface_cost - 1) < 1e-6
T_surface = Ts * (1 - surface_cost / E)
assert abs(onset_numeric(cost=lambda T: surface_numeric) - T_surface) < 0.01

T_anneal = 1000 + zero_Celsius
drive_anneal = E * (1 - T_anneal / Ts)
r_critical = 2 * sigma * v_oxygen / drive_anneal
drive_lattice = driving_numeric(T_anneal)
peak = minimize_scalar(
    lambda r: 4*np.pi*r**3 / (3*v_oxygen) * drive_lattice - 4*np.pi*r**2*sigma,
    bounds=(0.01, 3), method="bounded", options={"xatol": 1e-10}).x
assert abs(peak / r_critical - 1) < 1e-4

# Self-interstitials emitted per oxygen atom to make room for the oxide
emitted = (v_oxide / v_si - 1) / 2
T_interstitial = E / (k * (np.log(C0/C) + emitted*np.log(interstitial_ratio)))
T_check = onset_numeric(
    cost=lambda T: emitted * k * T * np.log(interstitial_ratio))
assert abs(T_check - T_interstitial) < 0.01

# Elastic cost if no room is made: energy per unit hole volume, in GPa
misfit = (v_oxide / v_si)**(1 / 3) - 1
# Matrix displacement falls as 1/r^2 outside a hole of unit radius
matrix = quad(lambda r: shear_GPa * ((-2/r**3)**2 + 2*(1/r**3)**2)
              * 4 * np.pi * r**2, 1, np.inf)[0] / (4 * np.pi / 3)
elastic_numeric = minimize_scalar(
    lambda opening: matrix * opening**2
    + 0.5 * bulk_GPa * (3 * (misfit - opening))**2,
    bounds=(0, misfit), method="bounded").fun
elastic = 6*shear_GPa*misfit**2 / (1 + 4*shear_GPa / (3*bulk_GPa))
assert abs(elastic_numeric / elastic - 1) < 1e-6
strain_cost = elastic * 1e-18 / e * v_si / 2
T_strain = Ts * (1 - strain_cost / E)
assert abs(onset_numeric(cost=lambda T: strain_cost) - T_strain) < 0.01


def show(label, value, unit, style=".4g"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("Solubility prefactor C0", C0, "cm^-3", ".1e")
show("Heat of solution E", E, "eV", ".2f")
show("Oxygen content C", C, "cm^-3", ".1e")
show("Boltzmann constant", k, "eV/K", ".6e")
show("C0/C", C0 / C, "", ".0f")
show("ln(C0/C)", np.log(C0 / C), "", ".4f")
show("Onset Ts", Ts, "K", ".1f")
show("Onset Ts", Ts - zero_Celsius, "C", ".1f")
show("Melting point of silicon (rough)", melting_C, "C", ".0f")
show("Solubility at melting point", solubility(T_melt), "cm^-3", ".2e")
print("T (C) | C* (cm^-3) | C/C* | driving force (eV) | precipitated")
for celsius in (1300, 1250, 1240, 1200, 1100, 1000, 900):
    T = celsius + zero_Celsius
    cs = solubility(T)
    print(f"{celsius} | {cs:.3e} | {C/cs:.3f} | {E*(1-T/Ts):.4f} | "
          f"{max(0, 1-cs/C):.3f}")
show("Onset slope dTs/dlnC", k * Ts**2 / E, "K", ".1f")
show("Onset shift, C up 10%", onset_formula(1.1*C) - Ts, "K", ".1f")
show("Onset shift, E up 0.02 eV", onset_formula(heat=E+0.02) - Ts, "K", ".1f")
show("Bond sites M", sites, "cm^-3", ".3e")
show("Site occupancy C/M", C / sites, "", ".1e")
show("Onset shift from finite occupancy", Ts_lattice - Ts, "K", ".4f")
show("Oxide density (rough)", oxide_density, "g/cm3", ".1f")
show("Volume per Si atom in silicon", v_si, "nm3", ".4f")
show("Volume per SiO2 unit", v_oxide, "nm3", ".4f")
show("Surface energy (rough)", surface_J_m2, "J/m2", ".1f")
show("Critical radius at 1000 C", r_critical, "nm", ".2f")
show("Chosen precipitate radius", radius_nm, "nm", ".1f")
show("Surface cost per O at that radius", surface_cost, "eV", ".4f")
show("Onset shift at that radius", T_surface - Ts, "K", ".1f")
show("Self-interstitials emitted per O", emitted, "", ".2f")
show("Chosen interstitial supersaturation", interstitial_ratio, "", ".0f")
show("Onset with it", T_interstitial - zero_Celsius, "C", ".0f")
show("Shear modulus of silicon (rough)", shear_GPa, "GPa", ".0f")
show("Bulk modulus of oxide (rough)", bulk_GPa, "GPa", ".0f")
show("Linear misfit without relief", misfit, "", ".2f")
show("Strain cost per O without relief", strain_cost, "eV", ".2f")
show("Onset without relief", T_strain - zero_Celsius, "C", ".0f")
show("Diffusion prefactor (rough)", D0, "cm2/s", ".2f")
show("Diffusion activation energy (rough)", ED, "eV", ".2f")
for celsius in (1240, 1000, 700, 450):
    D = D0 * np.exp(-ED / (k * (celsius + zero_Celsius)))
    show(f"sqrt(Dt) for 1 h at {celsius} C", np.sqrt(D*hour_s)*1e7, "nm", ".3g")
print("all good")
```

It prints:

```
Solubility prefactor C0: 9.0e+22 cm^-3
Heat of solution E: 1.52 eV
Oxygen content C: 8.0e+17 cm^-3
Boltzmann constant: 8.617333e-05 eV/K
C0/C: 112500
ln(C0/C): 11.6307
Onset Ts: 1516.6 K
Onset Ts: 1243.4 C
Melting point of silicon (rough): 1414 C
Solubility at melting point: 2.59e+18 cm^-3
T (C) | C* (cm^-3) | C/C* | driving force (eV) | precipitated
1300 | 1.215e+18 | 0.658 | -0.0567 | 0.000
1250 | 8.412e+17 | 0.951 | -0.0066 | 0.000
1240 | 7.792e+17 | 1.027 | 0.0034 | 0.026
1200 | 5.678e+17 | 1.409 | 0.0435 | 0.290
1100 | 2.374e+17 | 3.370 | 0.1438 | 0.703
1000 | 8.656e+16 | 9.242 | 0.2440 | 0.892
900 | 2.657e+16 | 30.107 | 0.3442 | 0.967
Onset slope dTs/dlnC: 130.4 K
Onset shift, C up 10%: 12.5 K
Onset shift, E up 0.02 eV: 20.0 K
Bond sites M: 9.994e+22 cm^-3
Site occupancy C/M: 8.0e-06
Onset shift from finite occupancy: 0.0010 K
Oxide density (rough): 2.2 g/cm3
Volume per Si atom in silicon: 0.0200 nm3
Volume per SiO2 unit: 0.0453 nm3
Surface energy (rough): 0.4 J/m2
Critical radius at 1000 C: 0.46 nm
Chosen precipitate radius: 5.0 nm
Surface cost per O at that radius: 0.0226 eV
Onset shift at that radius: -22.6 K
Self-interstitials emitted per O: 0.63
Chosen interstitial supersaturation: 10
Onset with it: 1075 C
Shear modulus of silicon (rough): 66 GPa
Bulk modulus of oxide (rough): 37 GPa
Linear misfit without relief: 0.31
Strain cost per O without relief: 0.72 eV
Onset without relief: 526 C
Diffusion prefactor (rough): 0.13 cm2/s
Diffusion activation energy (rough): 2.53 eV
sqrt(Dt) for 1 h at 1240 C: 1.32e+04 nm
sqrt(Dt) for 1 h at 1000 C: 2.13e+03 nm
sqrt(Dt) for 1 h at 700 C: 60.8 nm
sqrt(Dt) for 1 h at 450 C: 0.33 nm
all good
```
